# The field that removes a 4.5 eV metal-vacuum barrier

Suppose the barrier at a metal surface is drawn as a step of height \(\phi\), the work function, with an applied field sloping the potential down outside. A stronger field makes this triangular barrier thinner, but its top stays at height \(\phi\). The drawing then says that no field can remove the barrier, so an electron at the Fermi level would have to tunnel at every field. What is missing is the attraction between the escaping electron and the charge it induces in the metal.

## The estimate in three lines

Let \(F\) be the strength of the field at the surface, directed so that it pulls electrons outward, and let \(z\) be the distance from the surface. Two energies lower the barrier below \(\phi\). The field contributes \(eFz\). The induced charge contributes \(C/(4z)\), where

\[
C=\frac{e^2}{4\pi\varepsilon_0}=1.440\ \text{eV nm}.
\]

The first grows with distance and the second falls, so the hardest point to pass should be where they are about equal. If the barrier has just vanished, each supplies half of \(\phi=4.5\) eV there:

\[
\frac{C}{4z}=\frac{\phi}{2}\ \Rightarrow\ z=\frac{C}{2\phi}=\frac{1.440}{9.0}\ \text{nm}=0.16\ \text{nm},
\qquad
eF=\frac{\phi}{2z}=\frac{2.25\ \text{eV}}{0.16\ \text{nm}}\approx 14\ \text{eV/nm}.
\]

The field is about 14 V/nm. The factor 1/4 and the equal sharing still have to be justified.

## The derivation

Take the metal to be a flat, perfect conductor, and measure energies from the Fermi level. An electron stands at distance \(z\) outside. Put a charge \(+e\) at the mirror point, a distance \(z\) behind the surface. Every point of the surface is equally far from the two charges, so their potentials cancel there, as a conductor at constant potential requires. Outside the metal this pair therefore gives the true field. The two charges are \(2z\) apart, and the electron is pulled back with the force

\[
\frac{C}{(2z)^2}=\frac{C}{4z^2}.
\]

The work needed to take the electron from \(z\) to infinity is

\[
\int_z^\infty \frac{C}{4z'^2}\,dz'=\frac{C}{4z},
\]

so its image energy is \(-C/(4z)\). Two independent charges \(2z\) apart would have energy \(-C/(2z)\). Half of that appears here because the image recedes as the electron does, and only the force on the electron does work against the agent that moves it.

Adding the field energy gives the barrier

\[
V(z)=\phi-\frac{C}{4z}-eFz .
\]

To find its top, write the two subtracted terms as a square plus a remainder:

\[
\frac{C}{4z}+eFz=\left(\sqrt{\frac{C}{4z}}-\sqrt{eFz}\right)^2+\sqrt{C\,eF}.
\]

The remainder is twice the product of the two roots, \(2\sqrt{C\,eF/4}=\sqrt{C\,eF}\), and does not depend on \(z\). The sum is smallest, and \(V\) largest, when the square vanishes. The two energies are then equal, as the estimate assumed, and

\[
z_m=\frac12\sqrt{\frac{C}{eF}},\qquad V(z_m)=\phi-\sqrt{C\,eF}.
\]

The top reaches the Fermi level when \(\sqrt{C\,eF_0}=\phi\), that is

\[
\boxed{eF_0=\frac{\phi^2}{C}}\qquad
F_0=\frac{(4.5)^2}{1.440}\ \text{V/nm}=14.06\ \text{V/nm}\approx 141\ \text{MV/cm}.
\]

Inserting \(eF_0\) in \(z_m\) gives \(z_m=C/(2\phi)=0.16\) nm. If the image attraction is switched off, \(C\to0\), the field \(F_0\) goes to infinity, and the triangular barrier that no field removes is recovered.

## Comparison and reading of the result

The rough argument and the derivation give the same number because the guess of equal shares, 2.25 eV each, holds at the top of this barrier.

The lowering grows as the square root of the field, so most of it comes early. It is 1.2 eV at 1 V/nm, 2.7 eV at 5 V/nm and 3.2 eV at 7 V/nm. At half the removal field, 71 % of the barrier height has already gone.

The removal field grows as the square of the work function, so a small relative change of \(\phi\) changes \(F_0\) by twice as much. For 4.4 eV the field is 13.4 V/nm, and for 4.6 eV it is 14.7 V/nm.

## How far the classical barrier can be trusted

The top lies 0.16 nm from the surface, or 3.0 Bohr radii. So close to a metal the image energy cannot follow \(-C/(4z)\), which would fall without limit. The Jones-Jennings-Jepsen form replaces it outside the image plane by

\[
-\frac{C}{4z}\left(1-e^{-z/a}\right),
\]

which stays finite at \(z=0\). Take \(a\) to be one Bohr radius, a round choice. To bring the barrier down to zero at a given \(z\), the field must supply what the image does not. At the old position of the top the missing fraction is \(e^{-3.02}=0.0488\), and

\[
eF=\frac{4.5-2.25\,(1-0.0488)}{0.16}\ \text{eV/nm}\approx 14.7\ \text{eV/nm}.
\]

This is a lower bound, since the barrier must be brought down at every \(z\). Maximizing the new barrier numerically gives 15.1 V/nm, which is 8 % above the classical value. The shift depends strongly on \(a\). For \(a=1.25\) Bohr radii the same bound, taken at \(z=0.10\) nm, already gives 16.9 V/nm. For \(a>C/(4\phi)\), about 1.5 Bohr radii, this form lies above the Fermi level at \(z=0\) and no field brings it down. At \(a=1.45\) Bohr radii the field has already reached 21 V/nm. At least the second digit of "14" is therefore uncertain.

Emitters are sharp tips, so curvature matters too. For a sphere of radius \(R\) and an electron at \(r=R+z\), the image charge is \(eR/r\) at distance \(R^2/r\) from the centre, because every point of the sphere is \(r/R\) times farther from the electron than from that point. The force is \(CRr/(r^2-R^2)^2\). Its integral from \(r\) to infinity gives the image energy, and the charge that sets the surface field \(F\) gives the field energy:

\[
\frac{CR}{2(r^2-R^2)}=\frac{CR}{2z(2R+z)}\approx\frac{C}{4z}\left(1-\frac{z}{2R}\right),
\qquad
\frac{eFRz}{R+z}\approx eFz\left(1-\frac zR\right).
\]

Both are weaker than for a plane. As the two terms are equal at the top, the field must rise by the fraction \(z_m/R+z_m/(2R)=1.5\,z_m/R\). For \(R=50\) nm this is \(1.5\times0.0032\approx0.5\,\%\), which is negligible here.

## Emission does not wait for the barrier to vanish

"Removed" refers to the classical top of the barrier. An electron is a wave: it leaks through before \(F_0\) and is partly reflected after it. To see how much, join \(V(z)\) to a free-electron band 10 eV deep and solve the Schrödinger equation with an outgoing wave far from the metal. The transmission \(D\) is the outgoing flux divided by the incident flux. At the Fermi level it is 0.013 at \(0.5F_0\), 0.30 at \(0.9F_0\), 0.39 at \(F_0\) and 0.47 at \(1.1F_0\). Nothing abrupt happens at \(F_0\), and for this band about 60 % of the incident flux is still reflected there. The values depend on the band depth: at \(F_0\) the transmission is 0.50 for a band 5 eV deep and 0.34 for one 15 eV deep. The currents below rise by about 40 % for the 5 eV band and fall by about 20 % for the 15 eV band. With the saturated image at \(a=1\) Bohr radius and the 10 eV band they fall by 35 to 40 %, depending on how the image is joined to the band, and with the 15 eV band by up to 50 %. For the 10 eV band the fall is 25 to 30 % at \(a=0.8\) and about 55 to 70 % at \(a=1.45\) Bohr radii.

The current density follows by counting electrons. Let \(W\) be the energy of motion along \(z\), measured from the Fermi level. With two spins there are \(2\,d^3k/(2\pi)^3\) states per volume, and \(v_z\,dk_z=dW/\hbar\). At zero temperature the transverse energy can be at most \(-W\), so the transverse wave vectors fill a disc of area \(\pi k_\perp^2=2\pi m(-W)/\hbar^2\). Hence

\[
J=e\,\frac{2}{(2\pi)^3}\int\frac{dW}{\hbar}\,\frac{2\pi m(-W)}{\hbar^2}\,D(W)
=\frac{em}{2\pi^2\hbar^3}\int_{-10\ \text{eV}}^{0}(-W)\,D(W)\,dW .
\]

This gives \(2.1\times10^7\) A/cm² at half the removal field and \(3.8\times10^9\) A/cm² at \(F_0\). A density of \(10^8\) A/cm² is reached at 8.3 V/nm, or \(0.59F_0\); other band depths and the saturated image with \(a=1\) Bohr radius move this field between about 8.0 and 9.0 V/nm, and \(a=1.45\) Bohr radii moves it up to about 9.5 V/nm. For the classical image and the 10 eV band, with the surface field held fixed, going from zero temperature to 300 K adds 1.1 % at half field and 0.2 % at \(F_0\).

## What such a current does

The emitted electrons screen the surface from the anode. For a size, take a planar gap of length \(L=50\) nm and electrons that start from rest. With \(\Phi\) the potential above that of the cathode, \(v=\sqrt{2e\Phi/m}\), and Poisson's equation reads

\[
\Phi''=\frac{J}{\varepsilon_0 v}=\frac{J}{\varepsilon_0}\sqrt{\frac{m}{2e\Phi}} .
\]

Multiplying by \(2\Phi'\) and integrating from the cathode, where \(\Phi=0\) and \(\Phi'=F\), gives

\[
\Phi'^2=F^2+\frac{4J}{\varepsilon_0}\sqrt{\frac{m\Phi}{2e}} .
\]

Integrated across the gap with the surface field held at \(F_0\), this requires 2.1 times the voltage \(F_0L\) of an empty gap. At half the field the factor is 1.02. In this planar gap space charge thus about doubles the voltage needed to reach \(F_0\). It also steepens the potential within the barrier: at \(\Phi=2.25\) V the formula gives \(\Phi'=1.10F_0\). With the same current, the surface field that brings the top down to the Fermi level is then about 13.0 V/nm, 7 % below \(F_0\). For electrons that start with 1 to 5 eV instead of from rest it is 2 to 3 % below. These shifts are sizes only: they treat the charge as a smooth fluid over 0.16 nm, although the density \(J/(ev)\) puts the electrons about 1.6 nm apart, and the speed \(v\) leaves out the image force. The voltage factor depends strongly on the length and shape of the gap. A planar gap of 5 µm gives about 8 at \(F_0\) and 1.2 at half the field. A sphere of radius 50 nm that emits uniformly, with the anode 1000 radii away, gives about 5 and 1.1.

The current also heats the metal through its resistance. Take rough constant values for tungsten: resistivity \(\rho=6\times10^{-8}\) Ω m, heat capacity \(2.6\times10^6\) J/(m³ K) and thermal conductivity \(\kappa=170\) W/(m K). At \(F_0\), heating by 3000 K without conduction would take 91 ps, while heat spreads over 50 nm in about 38 ps. These are bulk constants, used without a correction for the small size of the tip. The resistivity of tungsten also rises with temperature. With \(\rho\propto T\) from 300 K the heating time falls to \(9.1\ \text{ps}\times\ln 11\approx22\) ps. The two times are of the same order, so heating and conduction must be treated together.

Let the tip be the narrow end of a cone, at distance \(r_0\) from its apex, with radial current \(J r_0^2/r^2\) and no heat leaving through the end. This lets the whole end emit at the apex value \(J\). On a rounded end the field varies over the surface, and for common shapes the effective emitting area lies between about 0.2 and 1.6 times \(\pi(50\ \text{nm})^2\). The resistive rise in the shank scales with the square of that factor. The heat produced per unit solid angle between \(r_0\) and \(r\) must flow outward at \(r\). With \(\theta\) the temperature rise,

\[
-\kappa r^2\frac{d\theta}{dr}=\int_{r_0}^{r}\rho J^2\frac{r_0^4}{r'^4}\,r'^2dr'=\rho J^2r_0^4\left(\frac1{r_0}-\frac1r\right).
\]

Dividing by \(\kappa r^2\) and integrating from \(r_0\) to infinity, where \(\theta=0\), gives

\[
\theta(r_0)=\frac{\rho J^2r_0^4}{\kappa}\left(\frac1{r_0^2}-\frac1{2r_0^2}\right)=\frac{\rho J^2r_0^2}{2\kappa}.
\]

For a half-angle of 10°, \(r_0=50\ \text{nm}/\sin10^\circ=288\) nm, and the formula gives \(2\times10^4\) K at \(F_0\). That is no real temperature: it says that in this model the cone cannot carry the current steadily as a solid. For the same cone at half the field the formula gives less than 1 K. For a blunt body, taken as the half-angle of 90° with \(r_0=50\) nm (a half-space that emits uniformly from a hemispherical hollow), it gives about 600 K at \(F_0\), but such a rise would multiply the resistivity by three to four, so the constant value fails. Take \(\rho\propto T\), equal to the value above at \(T_0=300\) K, and \(s=r_0/r\). The balance becomes \(d^2T/ds^2=-k^2T\) with \(k^2=\rho J^2r_0^2/(\kappa T_0)\), so \(T=T_0\cos[k(1-s)]/\cos k\), which exists only for \(k<\pi/2\). Here \(k=2.05\), so in this geometry the blunt body has no steady state at \(F_0\) either. The resistivity of tungsten rises somewhat faster than \(T\), roughly as \(T^{1.2}\), which lowers the limit on \(k\) to about 1.2 at constant \(\kappa\); a conductivity that falls with temperature lowers it further. A convex hemisphere of radius 50 nm on a flat body emits only from a cap around its apex, about 0.3 of \(\pi r_0^2\) at \(F_0\). Its rise at constant \(\rho\) is roughly half as large, and it lies near the limit: it still has a steady state for \(\rho\propto T\) and none for \(T^{1.2}\).

These rises count resistive heat only, and so do the steady rises in the output below. Emission also heats the end directly. An electron that leaves from an energy \(\delta\) below the Fermi level is replaced from the circuit by one at the Fermi level, so the surface receives the power \(J\delta/e\) per area. Spreading radially, this heat obeys \(-\kappa r^2\,d\theta/dr=(J\delta/e)\,r_0^2\) and adds the rise \(J\delta r_0/(e\kappa)\).

To estimate \(\delta\) at half the field, let \(D\) fall as \(e^{W/d}\) below the Fermi level. The current integral is then \(D(0)\,d^2\), and with \(em/(2\pi^2\hbar^3)=1.6\times10^{10}\) A/(cm² eV²) the values above give \(d\approx0.3\) eV. The emitted electrons have a mean \(-W\) of \(2d\). At given \(W\) their total energy is spread evenly between \(W\) and zero, so the mean depth is \(\delta=d\). The cone at half the field then warms by about 100 K, far more than its resistance alone would give. At \(F_0\) the transmission falls more slowly with depth, so \(\delta\) is larger, and 0.3 eV would already add about 3000 K to the blunt body. A hot surface emits from higher energies, which reduces this heat, so these are sizes and not predicted temperatures. The field also pulls on the surface with a stress \(\varepsilon_0F_0^2/2\approx0.9\) GPa, which is not treated here. The estimates do not show that a tip of either shape survives at \(F_0\).

## Beside a real emitter

The numbers used here are roughly those of a tungsten field emitter: a work function near 4.5 eV, a tip radius of tens to hundreds of nanometres, and working fields of a few volts per nanometre. The removal field is well above that working range. Besides the form of the image potential close to the metal, a real tip breaks the assumption of one smooth surface with one work function. The crystal faces of tungsten differ by several tenths of an electronvolt, up to nearly one, and each 0.1 eV moves \(F_0\) by about 4 %. Roughness raises the local field above its average, so \(F_0\) must be compared with the field at the emitting spot and not with voltage divided by gap. On a small asperity the curvature correction is no longer negligible: in the sphere model it raises the removal field by 12 % for a radius of 2 nm and by 25 % for 1 nm. The band structure of tungsten and the full response of its surface electrons are left out, so the transmissions and currents are those of the free-electron model. The numerical output below lists the values to more digits than the model deserves.

## Calculated quantities

```
work function: 4.5 eV
Coulomb constant C: 1.4400 eV nm
removal field, formula: 14.063 V/nm
removal field, numerical barrier: 14.063 V/nm
removal field, converted: 140.6 MV/cm
position of top at removal: 0.1600 nm
position of top / Bohr radius: 3.02
image share of lowering: 2.250 eV
field share of lowering: 2.250 eV
lowering at 1 V/nm: 1.200 eV
lowering at 3 V/nm: 2.078 eV
lowering at 5 V/nm: 2.683 eV
lowering at 7 V/nm: 3.175 eV
removal field for 4.4 eV: 13.44 V/nm
removal field for 4.6 eV: 14.69 V/nm
power of work function in removal field: 2.0000
saturation length of image: 0.0529 nm
removal field, saturated image: 15.14 V/nm
change by saturation: 7.7 %
tip radius: 50 nm
removal field, spherical tip: 14.130 V/nm
change by curvature: 0.48 %
band depth: 10 eV
ln transmission at 4 V/nm, wave: -10.81
ln transmission at 4 V/nm, WKB: -10.66
Fermi-level transmission at 0.5 F0: 0.0132
Fermi-level transmission at 0.9 F0: 0.2999
Fermi-level transmission at 1.0 F0: 0.3890
Fermi-level transmission at 1.1 F0: 0.4669
half the removal field: 7.03 V/nm
current density at half field, 0 K: 2.12e+07 A/cm2
current density at F0, 0 K: 3.79e+09 A/cm2
thermal energy at 300 K: 0.0259 eV
300 K gain at half field: 1.11 %
300 K gain at F0: 0.18 %
reference current density: 1e+08 A/cm2
field giving the reference current: 8.27 V/nm
that field / removal field: 0.59
space-charge voltage factor, half field: 1.020
space-charge voltage factor, F0: 2.09
rough resistivity: 6e-08 ohm m
rough heat capacity: 2.6e+06 J/(m3 K)
rough thermal conductivity: 170 W/(m K)
time to heat by 3000 K at F0: 91 ps
heat diffusion time over tip radius: 38 ps
cone half-angle: 10 degrees
apex distance of narrow end: 288 nm
steady rise at F0, cone: 2.1e+04 K
steady rise at F0, blunt body: 6.3e+02 K
steady rise at half field, cone: 6.6e-01 K
```
